# Stefan evaporation flux through a stagnant carrier gas: a program that tests the result

```python
"""
Result under test: steady evaporation of vapour A through a stagnant carrier B,
    N = (c D / L) ln[(1 - xL) / (1 - x0)],
compared with dilute Fick diffusion, N_F = c D (x0 - xL) / L.
N: molar flux of A; c: total molar density p/(R T); D: binary diffusivity;
L: gas column length; x0, xL: mole fractions of A at liquid surface and mouth.
The carrier has zero net flux. Reduced length is z/L, reduced time t D/L^2,
and reduced flux N L/(c D). Material inputs are illustrative, for a vapour
like TEOS in N2. The 40 Torr at the surface is a chosen value: TEOS itself has
roughly 60 Torr at 365 K, which would about double the flux at 100 Torr and
put total pressures of 50 and 42 Torr beyond boiling.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq

R = const.R
TORR = const.torr


def stefan_reduced(x0, xL):
    return np.log((1 - xL) / (1 - x0))


def shooting_flux(x0, xL, carrier_ratio):
    """Reduced flux of A from the friction law, with N_B = carrier_ratio*N_A."""
    def mouth_error(flux):
        def slope(z, x):
            return x * carrier_ratio * flux - (1 - x) * flux
        sol = solve_ivp(slope, (0, 1), [x0], rtol=1e-10, atol=1e-12)
        return sol.y[0, -1] - xL
    return brentq(mouth_error, 0.0, 6.0, xtol=1e-12)


# Inputs in SI units
T = 365.0
p = 100 * TORR
p0 = 40 * TORR
pL = 2 * TORR
D = 0.6e-4
L = 0.100
radius = 0.005
M_A = 0.20833          # kg/mol, TEOS
M_B = 0.02801          # kg/mol, nitrogen
heat_vap = 50e3        # J/mol, rough
k_liq = 0.13           # W/(m K), rough
depth = 0.002          # m, liquid layer heated from below
rho_liq = 860.0        # kg/m^3, rough
viscosity = 2e-5       # Pa s, rough
virial = -2.5e-3       # m^3/mol, rough second virial coefficient of vapour

x0, xL = p0 / p, pL / p
c = p / (R * T)
log_term = stefan_reduced(x0, xL)
N = c * D / L * log_term
N_fick = c * D / L * (x0 - xL)
F = N / N_fick
v = N / c

# Friction law solved by shooting: stagnant carrier and equimolar counterflow
n_shoot = shooting_flux(x0, xL, 0.0)
assert abs(n_shoot / log_term - 1) < 1e-7
n_counter = shooting_flux(x0, xL, -1.0)
assert abs(n_counter / (x0 - xL) - 1) < 1e-7

# Transient convection-diffusion from a tube filled with gas of mouth composition
cells = 100
h = 1 / cells
z = np.linspace(0, 1, cells + 1)


def full_profile(inner):
    return np.concatenate(([x0], inner, [xL]))


def drift(x):
    surface_slope = (-3 * x[0] + 4 * x[1] - x[2]) / (2 * h)
    return -surface_slope / (1 - x[0])   # impermeable surface for the carrier


def transient(t, inner):
    x = full_profile(inner)
    diffusion = (x[2:] - 2 * x[1:-1] + x[:-2]) / h**2
    convection = drift(x) * (x[2:] - x[:-2]) / (2 * h)
    return diffusion - convection


times = np.linspace(0, 3, 3001)
march = solve_ivp(transient, (0, 3), np.full(cells - 1, xL), method="BDF",
                  t_eval=times, rtol=1e-7, atol=1e-9)
assert march.success
x_end = full_profile(march.y[:, -1])
v_end = drift(x_end)
profile = 1 - (1 - x0)**(1 - z) * (1 - xL)**z
# Second-order grid error is about h^2 = 1e-4 times derivatives below unity
assert abs(v_end / log_term - 1) < 1e-4
assert np.max(abs(x_end - profile)) < 1e-4
carrier_flux = (1 - x_end) * v_end + np.gradient(x_end, h, edge_order=2)
assert np.max(abs(carrier_flux)) < 1e-3 * v_end

mouth_flux = []
for column in march.y.T:
    x = full_profile(column)
    slope_mouth = (3 * x[-1] - 4 * x[-2] + x[-3]) / (2 * h)
    mouth_flux.append(xL * drift(x) - slope_mouth)
mouth_flux = np.array(mouth_flux)
assert abs(mouth_flux[-1] / log_term - 1) < 1e-4
unsettled = np.where(abs(mouth_flux / mouth_flux[-1] - 1) > 0.01)[0]
t_settle = times[unsettled[-1] + 1] * L**2 / D

# Expansion of the enhancement factor for small mole fractions
e, a, b = sp.symbols("e a b", positive=True)
log_series = sp.series(sp.log(1 - e * b) - sp.log(1 - e * a), e, 0, 4).removeO()
factor_series = sp.cancel(sp.expand(log_series) / (e * (a - b)))
claimed = 1 + e * (a + b) / 2 + e**2 * (a**2 + a * b + b**2) / 3
assert sp.simplify(factor_series - claimed) == 0
F_first = 1 + (x0 + xL) / 2
F_second = F_first + (x0**2 + x0 * xL + xL**2) / 3

# Evaporative cooling of a still liquid: conduction alone supplies the latent
# heat; convection in the liquid would reduce the cooling


def cooled_flux(Ts):
    ps = p0 * np.exp(-heat_vap / R * (1 / Ts - 1 / T))
    return c * D / L * stefan_reduced(ps / p, xL)


Ts = brentq(lambda s: k_liq * (T - s) / depth - heat_vap * cooled_flux(s),
            T - 10, T)
cool_change = cooled_flux(Ts) / N - 1

# Other neglected effects
end_length = 8 * radius / (3 * np.pi)     # upper bound, still gas outside
end_change = L / (L + end_length) - 1
D_change = quad(lambda x: (1 + 0.1 * x) / (1 - x), xL, x0)[0] / log_term - 1
nonideal = abs(virial) * p0 / (R * T)
N_kinetic = p0 / np.sqrt(2 * np.pi * M_A * R * T)
rho_bottom = c * (x0 * M_A + (1 - x0) * M_B)
rho_top = c * (xL * M_A + (1 - xL) * M_B)
assert rho_bottom > rho_top               # stable with the liquid below
u_mass = N * M_A / rho_top                # largest mass-average velocity
dp_viscous = 8 * viscosity * u_mass * L / radius**2
dp_weight = rho_bottom * const.g * L      # upper bound
fall_speed = N * M_A / rho_liq
carrier_fill = (1 - x0) * c * M_A / rho_liq

mass_flux = N * M_A * 1e6 / 1e4 * 3600    # mg/(cm^2 h)
area_cm2 = np.pi * radius**2 * 1e4

print("INPUTS (illustrative values, vapour like TEOS in nitrogen)")
print(f"temperature = {T:.0f} K")
print(f"total pressure = {p/TORR:.0f} Torr")
print(f"vapour pressure at surface = {p0/TORR:.0f} Torr")
print(f"vapour pressure at mouth = {pL/TORR:.0f} Torr")
print(f"diffusivity at total pressure = {D*1e4:.2f} cm2/s")
print(f"tube length = {L*1e3:.0f} mm, radius = {radius*1e3:.0f} mm")
print(f"molar masses A, B = {M_A*1e3:.2f}, {M_B*1e3:.2f} g/mol")
print(f"heat of vaporization = {heat_vap/1e3:.0f} kJ/mol")
print(f"liquid depth = {depth*1e3:.0f} mm, conductivity = {k_liq:.2f} W/(m K)")
print(f"liquid density = {rho_liq/1e3:.2f} g/cm3")
print(f"gas viscosity = {viscosity:.1e} Pa s")
print(f"vapour second virial coefficient = {virial*1e6:.0f} cm3/mol")
print("RESULTS")
print(f"mole fractions x0, xL = {x0:.3f}, {xL:.3f}")
print(f"total molar density c = {c:.3f} mol/m3")
print(f"logarithm = v L/D = {log_term:.4f}")
print(f"same from friction law by shooting = {n_shoot:.4f}")
print(f"same from transient march = {v_end:.4f}")
print(f"equimolar counterflow, reduced flux = {n_counter:.4f}")
print(f"Stefan flux = {N*1e3:.3f} mmol/(m2 s)")
print(f"Fick flux = {N_fick*1e3:.3f} mmol/(m2 s)")
print(f"enhancement F = {F:.4f}")
print(f"F to first order = {F_first:.4f}, second = {F_second:.4f}")
print(f"Stefan mass flux = {mass_flux:.1f} mg/(cm2 h)")
print(f"tube area = {area_cm2:.3f} cm2")
print(f"delivery of tube = {mass_flux*area_cm2:.1f} mg/h")
print(f"molar-average drift velocity = {v*1e3:.3f} mm/s")
print(f"vapour pressure at mid-height = {profile[cells//2]*p/TORR:.2f} Torr")
print(f"straight-line value there = {(x0+xL)/2*p/TORR:.2f} Torr")
print(f"mouth flux settles to 1% after = {t_settle:.0f} s")
print("TOTAL PRESSURE SCAN (D proportional to 1/p)")
for p_torr in (760, 200, 100, 50, 42):
    xs, xm = p0 / TORR / p_torr, pL / TORR / p_torr
    reduced = stefan_reduced(xs, xm)
    assert abs(shooting_flux(xs, xm, 0.0) / reduced - 1) < 1e-6
    flux = c * D / L * reduced            # c D does not depend on p
    print(f"p = {p_torr} Torr: N = {flux*1e3:.3f} mmol/(m2 s), "
          f"F = {reduced/(xs-xm):.3f}")
print("NEGLECTED EFFECTS")
print(f"surface cooling = {T-Ts:.2f} K, flux change = {100*cool_change:.1f} %")
print(f"mouth resistance, flux change at most = {100*end_change:.1f} %")
print(f"D rising 10% from pure B to pure A: flux {100*D_change:+.1f} %")
print(f"vapour non-ideality |B| p0/(R T) = {100*nonideal:.2f} %")
print(f"flux / kinetic limit (unit sticking) = {N/N_kinetic:.1e}")
print(f"viscous pressure drop / p = {dp_viscous/p:.1e}")
print(f"hydrostatic pressure difference / p, at most = {dp_weight/p:.1e}")
print(f"gas density bottom, top = {rho_bottom:.3f}, {rho_top:.3f} kg/m3")
print(f"level fall without refill = {fall_speed*3.6e6:.2f} mm/h")
print(f"level fall at steady flux over settling time = {fall_speed*t_settle*1e3:.3f} mm")
print(f"carrier flux filling vacated space / N = {carrier_fill:.1e}")
print("all good")
```

Running it gives:

```
INPUTS (illustrative values, vapour like TEOS in nitrogen)
temperature = 365 K
total pressure = 100 Torr
vapour pressure at surface = 40 Torr
vapour pressure at mouth = 2 Torr
diffusivity at total pressure = 0.60 cm2/s
tube length = 100 mm, radius = 5 mm
molar masses A, B = 208.33, 28.01 g/mol
heat of vaporization = 50 kJ/mol
liquid depth = 2 mm, conductivity = 0.13 W/(m K)
liquid density = 0.86 g/cm3
gas viscosity = 2.0e-05 Pa s
vapour second virial coefficient = -2500 cm3/mol
RESULTS
mole fractions x0, xL = 0.400, 0.020
total molar density c = 4.393 mol/m3
logarithm = v L/D = 0.4906
same from friction law by shooting = 0.4906
same from transient march = 0.4906
equimolar counterflow, reduced flux = 0.3800
Stefan flux = 1.293 mmol/(m2 s)
Fick flux = 1.002 mmol/(m2 s)
enhancement F = 1.2911
F to first order = 1.2100, second = 1.2661
Stefan mass flux = 97.0 mg/(cm2 h)
tube area = 0.785 cm2
delivery of tube = 76.2 mg/h
molar-average drift velocity = 0.294 mm/s
vapour pressure at mid-height = 23.32 Torr
straight-line value there = 21.00 Torr
mouth flux settles to 1% after = 72 s
TOTAL PRESSURE SCAN (D proportional to 1/p)
p = 760 Torr: N = 0.136 mmol/(m2 s), F = 1.029
p = 200 Torr: N = 0.562 mmol/(m2 s), F = 1.122
p = 100 Torr: N = 1.293 mmol/(m2 s), F = 1.291
p = 50 Torr: N = 4.135 mmol/(m2 s), F = 2.064
p = 42 Torr: N = 7.896 mmol/(m2 s), F = 3.311
NEGLECTED EFFECTS
surface cooling = 0.94 K, flux change = -5.6 %
mouth resistance, flux change at most = -4.1 %
D rising 10% from pure B to pure A: flux +2.3 %
vapour non-ideality |B| p0/(R T) = 0.44 %
flux / kinetic limit (unit sticking) = 1.5e-05
viscous pressure drop / p = 9.3e-08
hydrostatic pressure difference / p, at most = 3.2e-05
gas density bottom, top = 0.440, 0.139 kg/m3
level fall without refill = 1.13 mm/h
level fall at steady flux over settling time = 0.022 mm
carrier flux filling vacated space / N = 6.4e-04
all good
```
